Incomplete Donor Ionisation and E00 at a Metal–Semiconductor Contact

**The argument under comment**

A manuscript considers a metal contact to an n-type semiconductor in which only a fraction f of the donors is ionised at the temperature of use. It takes the tunnelling energy

E00 = (ħe/2) √(4πN/(mε)),

where N is the donor density, m the tunnelling mass and ε the dielectric constant (Gaussian units). It then reasons that E00 measures the fixed charge that makes the barrier thin, that only ionised donors are charged, and that, their density being fN, incomplete ionisation reduces E00 in proportion.

The last step fails even on its own terms. E00 varies as the square root of the density, so putting fN for N would multiply E00 by √f, not by f. The more serious question is whether fN belongs in the formula at all. The fraction f is a property of the neutral bulk, whereas the barrier is made by charge in the depletion region. The occupation of the donors has to be worked out there.

I assume a uniform donor density, no acceptors, zero bias, isolated donors with a single level, non-degenerate electrons, and charge smeared into a continuum. Tunnelling is treated in the WKB approximation with one effective mass.

**Ionisation in the bulk**

Let the Fermi level lie ζ below the bulk band edge, and the donor level E_d below the band edge. With donor degeneracy g, the ratio of neutral to ionised donors in the bulk is

r = (1−f)/f = g exp[(E_d−ζ)/kT].

The electron density is n = N_c exp(−ζ/kT), with N_c the effective density of band states. Neutrality requires n = fN, hence exp(−ζ/kT) = fN/N_c. Inserting this in r gives (1−f)/f = g (fN/N_c) exp(E_d/kT), or

f²/(1−f) = (N_c/gN) exp(−E_d/kT).

As an example I take rough values for nitrogen-doped 4H-SiC with a titanium contact on the (0001) face: N = 5×10¹⁸ cm⁻³, E_d = 80 meV, g = 2, ε = 9.7, m = 0.33 free-electron masses, barrier φ_B = 1.0 eV, T = 300 K. Then kT = 25.85 meV and N_c = 1.834×10¹⁹ cm⁻³. The right side is 1.834 × exp(−80/25.85) = 0.083, and the quadratic equation gives f = 0.25. Three quarters of the donors are neutral in the bulk, and ζ = 69.5 meV. Within the model of an isolated level, the manuscript's premise about the bulk is therefore sound.

Yet this bulk has no space charge. The charge of its ionised donors is cancelled by an equal density of electrons. What shapes the barrier is the charge left when the electrons have gone.

**What band bending does to the donors**

Let φ(x) ≥ 0 be the upward shift of the band edge from its bulk value, and v = φ/kT. The donor level rises with the band, while at zero bias the Fermi level stays flat. The energy E_F−E_D therefore falls by φ, and the ratio of neutral to ionised donors falls from r to r exp(−v):

N⁺/N = 1/(1 + r e^(−v)).

In the example r = 3.0. The ionised fraction rises from 0.25 in the bulk to 0.70 at a bending of 0.05 eV, 0.94 at 0.10 eV and 0.9987 at 0.20 eV. The total bending at the metal is

φ_s = φ_B − ζ = 1.000 − 0.0695 = 0.9305 eV.

Most of the barrier thus lies far above the range in which the donors are partly neutral.

The electrostatic potential is V = −φ/e, because φ is the energy of an electron of charge −e. Poisson's equation V″ = −4πe(N⁺−n)/ε becomes

φ″ = κ [1/(1 + r e^(−v)) − f e^(−v)],  κ = 4πe²N/ε.

The second term is the electron density fN e^(−v) divided by N. At v = 0 the bracket is f − f = 0, as neutrality demands. At large v it tends to 1, not to f. The curvature of the barrier there is κ, with the full N.

**The field, and where f survives**

Multiply Poisson's equation by φ′ and integrate from the bulk, where φ and φ′ vanish. The left side gives φ′²/2. On the right, dφ = kT dv, and the donor term is integrated by writing 1/(1+r e^(−w)) = e^w/(e^w+r). The result is

φ′² = 2κkT { ln[(e^v+r)/(1+r)] − f(1−e^(−v)) }.

For e^v much larger than both r and 1, ln(e^v+r) tends to v. Since 1+r = 1/f, the remaining logarithm is −ln(1/f). Therefore

φ′² = 2κ(φ−Δ),  Δ = kT [ln(1/f) + f].

A fully charged layer with a sharp edge would have φ′² = 2κφ. Incomplete ionisation leaves the prefactor κ alone and subtracts a constant from the bending. Full ionisation, f = 1, still gives Δ = kT, which comes from the tail of mobile electrons. In the example Δ = 25.85 × (1.388 + 0.250) = 42.3 meV, so that incomplete ionisation is responsible for 16.5 meV of it.

The opposite limit, f → 0, shows what Δ means. There r → 1/f, so Δ → kT ln r = (E_d−ζ) + kT ln g. The charge begins, within kT ln g, at the bending that lifts the donor level to the Fermi level.

It is useful to eliminate ζ. From ζ = kT ln(N_c/fN) and the bulk equation,

ζ = E_d + kT [ln g + ln f − ln(1−f)].

Adding Δ cancels ln f:

ζ + Δ = E_d + kT [ln g − ln(1−f) + f].

The bending that counts, a = φ_s − Δ = φ_B − (ζ+Δ), is thus the barrier reduced by the donor depth and, as long as f is not close to 1, a term of order kT. In the example this term is 1.2 kT, so that ζ+Δ = 112 meV and a = 0.888 eV.

With κ = 0.00933 eV/nm², the layer width is W = √(2a/κ) = 13.8 nm. The net charge density is still 99% of eN at 9.0 nm from the metal, 90% at 10.7 nm and 50% at 13.2 nm. Averaged over W, 93% of the donors are ionised. Direct numerical integration of Poisson's equation from the occupation formula agreed with the first integral to about one part in 10⁴ of φ′² wherever φ exceeded 2kT, and to within about 1% down to 0.1 kT.

**From the field to E00**

The WKB transmission at energy E, counted from the bulk band edge, is exp(−S), with

S = (2/ħ) ∫ √(2m(φ−E)) dx.

Change the variable from x to φ. Where the donors are ionised, dx = dφ/√(2κ(φ−Δ)), and the constants combine to (2/ħ)√(m/κ):

S = (1/E00) ∫ √[(φ−E)/(φ−Δ)] dφ,  E00 = (ħ/2)√(κ/m).

The integral runs from E to φ_s. Since κ = 4πe²N/ε, this E00 is the expression quoted at the start, with the full N. To evaluate it, set y = φ−Δ, c = E−Δ and y = c cosh²t. The square root becomes tanh t, and dy = 2c cosh t sinh t dt, so the integrand is 2c sinh²t, whose integral is c(sinh t cosh t − t). At the upper limit t = τ, where cosh τ = √(a/c), so that

S = (1/E00) [√(a(a−c)) − cτ].

This holds for energies at which the turning point already lies among ionised donors.

There is also a way to read E00 from the barrier without that restriction on E. Raising φ_s adds barrier at the metal end, where the donors are ionised, so dS/dφ_s is the integrand at φ_s:

dS/dφ_s = (1/E00) √[(φ_s−E)/(φ_s−Δ)].

At E = Δ this equals 1/E00. In the example

E00 = ½ √(0.0762 × 0.00933/0.33) eV = 23.2 meV,

where 0.0762 eV nm² is ħ² divided by the free-electron mass. With fN it would be √0.25 times this, 11.6 meV. To decide between them, the Schrödinger equation was integrated through the numerical barrier at E = Δ, for φ_s and for a barrier 0.1 eV lower. The metal electron had the same mass and a kinetic energy of 5 eV. The change of transmission gave 23.4 meV.

The excess of 1% over E00 can be traced. At an abrupt interface between wave number q in the metal and decay constant p in the barrier, wave matching multiplies exp(−S) by a factor proportional to pq/(p²+q²). With h = φ_s−E and p² and q² in the ratio h to 5 eV, the logarithm of this factor changes with h at the rate 1/(2h) − 1/(5 eV+h). At the middle of the interval, h = 0.84 eV, that is 0.42 per eV, which is 1% of 1/E00 = 43 per eV and has the sign that enlarges the apparent E00.

**Where the current flows**

One might still object that the electrons could cross the barrier low down, near the partly neutral foot. For the zero-bias conductance, the contributions of all motions parallel to the interface add up to the weight e^(−S)F(E), with F the Fermi occupation. The reason is that integrating −∂F/∂E over the parallel energy leaves F at the energy E of the perpendicular motion. Per unit area,

1/ρ_c = (2e²/h) M [√(m_x m_y)/(2πħ²)] ∫ D(E) F(E) dE,

with h here Planck's constant, M = 3 valleys, in-plane masses m_x = 0.31 and m_y = 0.58 free-electron masses, and D = e^(−S) below the barrier top and 1 above it.

Since the electrons are non-degenerate, F ≈ exp[−(E+ζ)/kT]. The weight is largest where S + c/kT is least. Differentiating the integral for S with respect to c, the limit y = c contributes nothing because the integrand vanishes there. What remains is

dS/dc = −(1/E00) ∫ dy/(2√(y(y−c))) = −τ/E00,

because the same substitution turns the integrand into dt. The condition is τ = u with u = E00/kT, so that c = a/cosh²u and the peak lies at

E_m = Δ + a/cosh²u.

There √(a(a−c)) = a tanh u, while the term −cu/E00 in S cancels c/kT. The full exponent, counted from the bulk band edge, is

S + E_m/kT = a/E0 + Δ/kT,  E0 = E00 coth(E00/kT).

For the example u = 0.90, E0 = 32.45 meV and E_m = 0.476 eV, the same as the numerical maximum of the weight. At that turning point the neutral fraction is 3.0 × exp(−476/25.85) = 3×10⁻⁸. The typical electron therefore tunnels through a region in which practically every donor is charged.

**What the mistaken substitution costs**

To give the manuscript's model its best form, I keep the barrier, ζ and φ_s as they are and hold the donors at their bulk ionisation throughout the layer. The result is ρ_c = 1.7×10⁶ Ω cm², against 9.5×10³ Ω cm² for the true occupation, a ratio of 175. Both values use D = e^(−S) without the interface factor. With the full Schrödinger transmission and the 5 eV metal used above they become 2.7×10⁶ and 9.1×10³ Ω cm², a ratio near 290, so only the order of magnitude of the ratio is significant.

The formulae account for this ratio. The true exponent is 888/32.45 + 42.3/25.85 = 29.0. The frozen layer behaves as a fully ionised one of density fN, with Δ = kT, E00 = 11.59 meV and hence E0 = 27.6 meV. Its exponent is 905/27.6 + 1 = 33.8. The difference, 4.82 before rounding, gives a factor of about 124.

The rest comes from the width in energy of the current peak, which is proportional to 1/√(d²S/dc²). From cosh τ = √(a/c) one finds −dτ/dc = √a/(2c√(a−c)), so at the peak

d²S/dc² = cosh²u/(2 E00 a tanh u).

The peak is 1.4 times wider for the true layer, and 124 × 1.4 reproduces the ratio.

Incomplete ionisation does have a cost of its own. Compare the true layer with a parabola fully charged up to a sharp edge, at the same φ_s. The exponent changes from φ_s/E0 to (φ_s−Δ)/E0 + Δ/kT, so the leading estimate is

ρ_true/ρ_parabola ≈ exp[Δ(1/kT − 1/E0)] = 1.40.

The numerical ratio is 1.43. The remainder is again the width of the peak, proportional to √a, which adds 2%.

Part of that increase is the electron tail, and the comparison holds φ_s fixed. A fairer one holds φ_B fixed and replaces the donors by very shallow ones, all ionised. Including the occupation factor exp(−ζ/kT), the exponent is

φ_B/E0 + (ζ+Δ)(1/kT − 1/E0).

The true donors have ζ+Δ = 111.8 meV. The shallow ones have kT ln(N_c/N) + kT = 59.4 meV. The difference of 52.4 meV, times 7.9 per eV, is 0.41. On this estimate incomplete ionisation raises ρ_c by about one half, with E00 unchanged.

**Where the correct statement weakens**

*Low barriers.* The replacement of the first integral by 2κ(φ−Δ) needs exp(φ_s/kT) much larger than r and 1. Even where it holds, the offset Δ is a small correction only if φ_s is well above Δ. A convenient measure of how much incomplete ionisation weakens the field is the density that would give the same surface field in a fully ionised layer with the same bending. Relative to N it is 0.98 for the 1.0 eV barrier, 0.92 for 0.30 eV and 0.75 for 0.15 eV. For vanishing bending, expand the curly bracket of the first integral to second order in v. Its second derivative at v = 0 is r/(1+r)² + f = f(1−f) + f, and for f = 1 it is 1. The ratio therefore tends to f(2−f), here 0.44. Even this limit is not f. The response of the electrons alone would give f, and the response of the donors adds f(1−f).

*Low temperature.* With the barrier fixed at 1.0 eV, cooling to 200 K lowers f to 0.093. The current peak moves down to 0.26 eV, where the donors are still fully ionised to four decimals. At 100 K, f is 0.006 and the peak lies at 0.061 eV, where 87% are ionised. The upper barrier still has the curvature κ, but the electrons now enter near the foot. The peak is only about 16 meV above Δ, close to the end of the range E > Δ in which the closed form for S can be used. On the warm side, at 500 K, the current peak has risen to 0.68 eV, and freezing the donors changes ρ_c by a factor of only 2.6. The damage done by the mistaken substitution thus depends strongly on temperature.

*Equilibrium and compensation.* Donors must be able to lose their electrons while the layer forms. For an assumed capture area of 10⁻¹⁴ cm² the emission time at 300 K is about 13 ps, so a static measurement poses no difficulty. The time contains exp(E_d/kT), and deep donors at low temperature may not follow a rapid change of bias. If acceptors of density N_A are present, they hold electrons and contribute −eN_A, so the depleted charge, and with it E00, is set by N−N_A. That is a real reduction, but it is not the reduction by f.

**The model beside a real contact**

The chosen doping and barrier are plausible for an unannealed contact to 4H-SiC, but a zero-bias resistivity near 10⁴ Ω cm² describes a rectifying contact. Good ohmic contacts to this material are many orders of magnitude lower. They can be made, for instance, by annealing nickel on more heavily doped layers. At fixed mass and doping, the image force is the largest of the corrections computed here. With the static ε it lowers the barrier by 0.14 eV and ρ_c to 2.6×10³ Ω cm², a factor of 3.7. With a high-frequency ε of about 6.7 in the image term the lowering is 0.16 eV and the factor is 6. Two-band dispersion with a gap of 3.2 eV, taken alone, gives 5.6×10³ Ω cm² if applied to the perpendicular energy only, and about 6.0×10³ Ω cm² when the parallel motion is included in the decay constant. Two equally populated donor sites at 60 and 120 meV give 1.04×10⁴ Ω cm², a change of 9%. Tunnelling along a direction with mass 0.58 would reduce E00 to 17.5 meV and, at the same mode count, raise ρ_c by a factor of 14, whereas incomplete ionisation leaves E00 unchanged. Taking ε = 10.0 to 10.3, as for a field along the c axis, raises ρ_c by 18 to 38%. The surface field, 1.3 MV/cm, is below the rough breakdown field of 3 MV/cm, and n/N_c = 0.07 justifies Boltzmann statistics.

Two assumptions are less comfortable. The donor spacing is 5.8 nm and a cube of side W holds about 13 donors. If they are placed at random, their number varies by about 1/√13 = 28% from place to place, and the local E00 by half of that. In the continuum model such a change of density alters the local ρ_c by a factor of four to five, so the resistivities given here are estimates for a uniform layer. In addition, N^(1/3) times the donor radius is 0.19 for the radius set by the 80 meV depth, and 0.22 for a 60 meV site or the hydrogenic radius, close to the rough value of 0.25 at which donor electrons become metallic. So near the transition the level may be shallower than assumed. A depth of 40 meV would give f = 0.46 and reduce the ratio 175 to 33. At higher doping the isolated level, and with it this definition of f, ceases to apply.

**Correction requested**

The manuscript should use N, or N−N_A, in E00 and keep f for the neutral material. There, without acceptors, it fixes the electron density and the position of the Fermi level, and for a given mobility also the series resistance. In the contact itself it should then enter through ζ+Δ, subject to the limits on barrier height and temperature given above. With acceptors the bulk electron density is fN−N_A, and Δ has to be derived anew. The main values used in this comment are listed in the numerical output.

Computed values

```
donor density N = 5.00e+18 cm^-3, depth = 80 meV, g = 2
barrier = 1.00 eV, T = 300 K, kT = 25.85 meV, eps = 9.7
masses/m0: tunnelling 0.33, in-plane 0.31 and 0.58; valleys 3
band density Nc = 1.834e+19 cm^-3
bulk ionised fraction f = 0.2497, sqrt(f) = 0.4997
bulk electron density = 1.248e+18 cm^-3
bulk Fermi level below band edge = 69.5 meV
surface band bending phi_s = 0.9305 eV
offset Delta = 42.33 meV, phi_s - Delta = 0.8882 eV
curvature kappa = 0.00933 eV/nm^2, layer width W = 13.80 nm
ionised fraction at bending 0.00 eV = 0.24965
ionised fraction at bending 0.05 eV = 0.69712
ionised fraction at bending 0.10 eV = 0.94091
ionised fraction at bending 0.20 eV = 0.99869
net charge falls to 0.99 eN at 9.02 nm from metal
net charge falls to 0.90 eN at 10.67 nm from metal
net charge falls to 0.50 eN at 13.21 nm from metal
mean ionised fraction within W = 0.9272
E00 with full N = 23.20 meV; with f N (mistaken) = 11.59 meV
E00 measured from Schroedinger transmission = 23.44 meV
E0 = 32.45 meV
current peak energy: formula 0.476 eV, numerical 0.476 eV
neutral donor fraction at that turning point = 3.0e-08
contact resistivity, true layer = 9.545e+03 ohm cm2
contact resistivity, frozen donors = 1.666e+06 ohm cm2 (ratio to true 174.6)
contact resistivity, full parabola = 6.681e+03 ohm cm2 (true/full 1.429)
predicted true/full from Delta(1/kT - 1/E0) = 1.395
barrier 0.15 eV: effective density/N from surface field = 0.747
barrier 0.30 eV: effective density/N from surface field = 0.920
barrier 1.00 eV: effective density/N from surface field = 0.982
T 100 K: f 0.0057, peak 0.061 eV, ionised there 0.8700, rho true 1.27e+12, frozen 4.37e+40 ohm cm2
T 200 K: f 0.0934, peak 0.258 eV, ionised there 1.0000, rho true 3.24e+07, frozen 2.72e+14 ohm cm2
T 300 K: f 0.2497, peak 0.476 eV, ionised there 1.0000, rho true 9.55e+03, frozen 1.67e+06 ohm cm2
T 500 K: f 0.5352, peak 0.681 eV, ionised there 1.0000, rho true 3.72e-01, frozen 9.64e-01 ohm cm2
surface field = 1.29 MV/cm
image force: barrier lowering 0.138 eV, resistivity 2.59e+03 ohm cm2
two sites (60 and 120 meV): f = 0.2453, resistivity 1.04e+04 ohm cm2
two-band dispersion, gap 3.2 eV: resistivity 5.55e+03 ohm cm2
E00 for tunnelling mass 0.58: 17.50 meV
degeneracy: n/Nc = 0.0681
donor radius = 1.11 nm, N^(1/3) radius = 0.189
donor spacing N^(-1/3) = 5.85 nm, donors in W^3 = 13.1
donor emission time for capture area 1e-14 cm2 = 12.9 ps
```
